# The least conductive AlGaAs alloy: why interpolating the end members fails: verification in Python

```python
"""
Result under test: the thermal-resistivity fit of Al(x)Ga(1-x)As,
    W(x) = 2.27 + 28.83 x - 30 x^2   (K cm/W, near 300 K),
has its maximum at x = 0.4805, where the conductivity 1/W is 10.9 W/(m K).
Symbols: x = Al fraction; W = resistivity; kappa = conductivity in W/(m K);
C = coefficient of x(1-x); u = disorder strength in a Debye estimate in which
phonons of angular frequency w scatter at the rate B w^2 + A w^4 + face rate.
The Debye estimate gives only rough sizes for effects that the fit leaves out.
Its u is fitted to the minimum, not predicted, and B is taken proportional to
temperature. The face rate, sound speed over thickness, is a rough rule and not
a solution of transport between scattering faces. Its effect depends strongly
on the assumed frequency law of the B term: a weaker rise with frequency makes
it much smaller.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, hbar
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

a_fit, b_fit, c_fit = 2.27, 28.83, 30.0


def resistivity(x):
    return a_fit + b_fit * x - c_fit * x**2


def kappa_fit(x):
    return 100.0 / resistivity(x)      # 1 W/(cm K) = 100 W/(m K)


# Location and depth: formula against direct numerical minimization
x_min = b_fit / (2 * c_fit)
W_max = a_fit + b_fit**2 / (4 * c_fit)
kappa_min = 100.0 / W_max
search = minimize_scalar(kappa_fit, bounds=(0, 1), method="bounded",
                         options={"xatol": 1e-9})
assert abs(search.x - x_min) < 1e-5
assert abs(search.fun - kappa_min) < 1e-8
grid = np.linspace(0, 1, 2001)
assert resistivity(grid).min() > 0
assert kappa_fit(grid).min() >= kappa_min - 1e-10
assert abs(x_min - 0.48) < 0.005 and abs(kappa_min - 10.9) < 0.05

# End members plus x(1-x): symbolic check of the rearrangement
W_GaAs, W_AlAs = resistivity(0.0), resistivity(1.0)
xs, Wg, Wa, Cs = sp.symbols("x W_g W_a C", positive=True)
mixed = (1 - xs) * Wg + xs * Wa + Cs * xs * (1 - xs)
x_general = sp.solve(sp.diff(mixed, xs), xs)[0]
assert sp.simplify(x_general - sp.Rational(1, 2) - (Wa - Wg) / (2 * Cs)) == 0
mixed_num = sp.lambdify(xs, mixed.subs({Wg: W_GaAs, Wa: W_AlAs, Cs: c_fit}))
assert np.allclose(mixed_num(grid), resistivity(grid), atol=1e-11)

# Flatness: formula against root finding
half_width = np.sqrt(W_max * (1 - 1 / 1.05) / c_fit)
x_low = brentq(lambda x: kappa_fit(x) - 1.05 * kappa_min, 0, x_min)
x_high = brentq(lambda x: kappa_fit(x) - 1.05 * kappa_min, x_min, 1)
assert abs(x_min - x_low - half_width) < 1e-8
assert abs(x_high - x_min - half_width) < 1e-8

# Causal test: waves on a chain of GaAs and AlAs units (rigid masses, equal
# springs). Weak-disorder theory: growth rate = w^4 variance / (8 sin^2 q).
m_Al, m_Ga, m_As = 26.98, 69.72, 74.92
unit = m_As + 0.5 * (m_Al + m_Ga)
heavy, light = (m_Ga + m_As) / unit, (m_Al + m_As) / unit
rng = np.random.default_rng(7)


def chain_growth(x, ordered=False, steps=3000, chains=4000, w2=0.3):
    """Mean growth rate of ln(amplitude) per unit, and its q."""
    E = 2 - w2 * ((1 - x) * heavy + x * light)
    q = np.arccos(E / 2)
    phase = rng.uniform(0, 2 * np.pi, chains)
    old, new = np.cos(phase), np.cos(phase + q)
    start = old**2 + new**2 - E * old * new
    for n in range(steps):
        if ordered:
            mass = heavy if n % 2 == 0 else light
        else:
            mass = np.where(rng.random(chains) < x, light, heavy)
        old, new = new, (2 - w2 * mass) * new - old
    end = old**2 + new**2 - E * old * new
    return 0.5 * np.mean(np.log(end / start)) / steps, q


chain_results = []
for x in (0.25, 0.5, 0.75):
    growth, q = chain_growth(x)
    variance_seen = growth * 8 * np.sin(q)**2 / 0.3**2
    variance_rule = x * (1 - x) * (heavy - light)**2
    # sampling error is about 1 percent; higher orders add a little
    assert abs(variance_seen / variance_rule - 1) < 0.06
    chain_results.append((x, growth, variance_seen / variance_rule))
growth_ordered, _ = chain_growth(0.5, ordered=True)
assert abs(growth_ordered) < 0.05 * chain_results[1][1]

# Debye estimate of what the fit leaves out
v_sound, a_lattice = 3500.0, 0.566e-9      # rough values, m/s and m
k_D = (6 * np.pi**2 * 4 / a_lattice**3)**(1 / 3)


def kappa_debye(v, B, A, face_rate=0.0, T=None):
    """Debye integral; a given T adds the quantum heat-capacity factor."""
    w_D = k_D * v

    def integrand(y):
        w = y * w_D
        heat = 1.0
        if T is not None:
            h = hbar * w / (2 * k_B * T)
            heat = (h / np.sinh(h))**2
        return heat * w**2 / (B * w**2 + A * w**4 + face_rate) * B
    value = quad(integrand, 0, 1, limit=200, epsabs=1e-11)[0]
    return k_B * k_D / (2 * np.pi**2 * B) * value


def kappa_pure(x):
    return 100.0 / ((1 - x) * W_GaAs + x * W_AlAs)


kp_min = kappa_pure(x_min)
u_min = brentq(lambda u: np.arctan(u) / u - kappa_min / kp_min, 0.01, 100)
B_300 = k_B * k_D / (2 * np.pi**2 * kp_min)
A_dis = B_300 * (u_min / (k_D * v_sound))**2
assert abs(kappa_debye(v_sound, B_300, A_dis) / kappa_min - 1) < 1e-7


def mean_mass(x):
    return 0.5 * (m_As + (1 - x) * m_Ga + x * m_Al)


def kappa_strong(x, p):
    def strength(z):
        return z * (1 - z) * kappa_pure(z) * mean_mass(z)**(-p)
    u = u_min * np.sqrt(strength(x) / strength(x_min))
    return kappa_pure(x) * np.arctan(u) / u


# The power 3/2 of the mean mass, checked from the separate scattering rates
for x in (0.1, 0.8):
    ratio_M = mean_mass(x) / mean_mass(x_min)
    v_x = v_sound / np.sqrt(ratio_M)
    B_x = k_B * k_D / (2 * np.pi**2 * kappa_pure(x))
    gamma_ratio = x * (1 - x) / (x_min * (1 - x_min)) / ratio_M**2
    A_x = A_dis * gamma_ratio * (v_sound / v_x)**3
    assert abs(kappa_debye(v_x, B_x, A_x) / kappa_strong(x, 1.5) - 1) < 1e-6

minima = []
for p in (0.0, 1.5):
    r = minimize_scalar(lambda x: kappa_strong(x, p), bounds=(0.05, 0.95),
                        method="bounded", options={"xatol": 1e-8})
    assert abs(r.fun / kappa_min - 1) < 0.05
    minima.append((p, r.x, r.fun))

T_use = 350.0
kappa_hot = kappa_debye(v_sound, B_300 * T_use / 300, A_dis)
exponent = -np.log(kappa_hot / kappa_min) / np.log(T_use / 300)
assert 0.4 < exponent < 1.0
kappa_quantum = kappa_debye(v_sound, B_300, A_dis, T=300.0)
assert 0.8 < kappa_quantum / kappa_min < 1.0

# Worked example: cladding layer
d_um, flux_kW = 1.5, 1.0                   # micrometre, kW/cm^2
d_m, flux_SI = d_um * 1e-6, flux_kW * 1e7  # m, W/m^2
kappa_faces = kappa_debye(v_sound, B_300, A_dis, v_sound / d_m)
kappa_thick = kappa_debye(v_sound, B_300, A_dis, v_sound / 1.0)
assert kappa_faces < kappa_thick
assert abs(kappa_thick / kappa_min - 1) < 0.01


def drop(kappa):
    return flux_SI * d_m / kappa


assert abs(drop(kappa_min) - flux_kW * 1e3 * d_um * 1e-4 * W_max) < 1e-10

print(f"Fit coefficients: {a_fit}, {b_fit}, {-c_fit} K cm/W")
print(f"Al fraction at minimum conductivity: {x_min:.4f}")
print(f"Maximum resistivity: {W_max:.4f} K cm/W")
print(f"Minimum conductivity: {kappa_min/100:.5f} W/(cm K)")
print(f"Minimum conductivity: {kappa_min:.2f} W/(m K)")
print(f"End resistivities GaAs, AlAs: {W_GaAs:.2f}, {W_AlAs:.2f} K cm/W")
print(f"End conductivities GaAs, AlAs: {kappa_fit(0):.1f}, "
      f"{kappa_fit(1):.1f} W/(m K)")
print(f"End-member part of W at minimum: {100/kp_min:.3f} K cm/W")
print(f"Disorder part of W at minimum: {W_max-100/kp_min:.3f} K cm/W")
print(f"Conductivity without disorder part: {kp_min:.1f} W/(m K)")
print(f"Half-width in x for 5 percent rise: {half_width:.3f}")
print(f"Range in x within 5 percent: {x_low:.3f} to {x_high:.3f}")
for x, growth, ratio in chain_results:
    print(f"Random chain x={x}: growth {1e3*growth:.3f} per 1000 units, "
          f"ratio to theory {ratio:.3f}")
print(f"Ordered chain x=0.5: growth {1e3*growth_ordered:.4f} per 1000 units")
print(f"Rough sound speed: {v_sound:.0f} m/s")
print(f"Rough lattice constant: {a_lattice*1e9:.3f} nm")
print(f"Debye disorder strength u at minimum: {u_min:.2f}")
for p, x, kap in minima:
    print(f"Debye minimum, mass power {p}: x = {x:.3f}, {kap:.2f} W/(m K)")
print(f"Fit at x=0.1: {kappa_fit(0.1):.1f} W/(m K)")
print(f"Debye at x=0.1, mass power 0: {kappa_strong(0.1, 0):.1f} W/(m K)")
print(f"Debye at x=0.1, mass power 1.5: {kappa_strong(0.1, 1.5):.1f} W/(m K)")
print(f"Conductivity at {T_use:.0f} K: {kappa_hot:.2f} W/(m K)")
print(f"Exponent n in T^(-n), 300 to 350 K: {exponent:.2f}")
print(f"Quantum heat-capacity change: {100*(kappa_quantum/kappa_min-1):.2f} %")
print(f"Layer thickness: {d_um} um; heat flux: {flux_kW} kW/cm^2")
print(f"Conductivity, rough face rate v/d added: {kappa_faces:.2f} W/(m K)")
print(f"Drop across alloy layer: {drop(kappa_min):.3f} K")
print(f"Drop across GaAs layer: {drop(kappa_fit(0)):.3f} K")
print(f"Ratio alloy to GaAs: {W_max/W_GaAs:.2f}")
print(f"Drop with conductivity at 350 K: {drop(kappa_hot):.3f} K")
print(f"Drop with rough face rate v/d added: {drop(kappa_faces):.3f} K")
print("tests ok")
```

Printed output:

```
Fit coefficients: 2.27, 28.83, -30.0 K cm/W
Al fraction at minimum conductivity: 0.4805
Maximum resistivity: 9.1964 K cm/W
Minimum conductivity: 0.10874 W/(cm K)
Minimum conductivity: 10.87 W/(m K)
End resistivities GaAs, AlAs: 2.27, 1.10 K cm/W
End conductivities GaAs, AlAs: 44.1, 90.9 W/(m K)
End-member part of W at minimum: 1.708 K cm/W
Disorder part of W at minimum: 7.489 K cm/W
Conductivity without disorder part: 58.6 W/(m K)
Half-width in x for 5 percent rise: 0.121
Range in x within 5 percent: 0.360 to 0.601
Random chain x=0.25: growth 0.846 per 1000 units, ratio to theory 0.999
Random chain x=0.5: growth 1.208 per 1000 units, ratio to theory 0.992
Random chain x=0.75: growth 1.007 per 1000 units, ratio to theory 1.014
Ordered chain x=0.5: growth 0.0006 per 1000 units
Rough sound speed: 3500 m/s
Rough lattice constant: 0.566 nm
Debye disorder strength u at minimum: 7.77
Debye minimum, mass power 0.0: x = 0.406, 10.75 W/(m K)
Debye minimum, mass power 1.5: x = 0.463, 10.87 W/(m K)
Fit at x=0.1: 20.6 W/(m K)
Debye at x=0.1, mass power 0: 14.9 W/(m K)
Debye at x=0.1, mass power 1.5: 16.1 W/(m K)
Conductivity at 350 K: 10.00 W/(m K)
Exponent n in T^(-n), 300 to 350 K: 0.55
Quantum heat-capacity change: -0.56 %
Layer thickness: 1.5 um; heat flux: 1.0 kW/cm^2
Conductivity, rough face rate v/d added: 6.22 W/(m K)
Drop across alloy layer: 1.379 K
Drop across GaAs layer: 0.341 K
Ratio alloy to GaAs: 4.05
Drop with conductivity at 350 K: 1.501 K
Drop with rough face rate v/d added: 2.412 K
tests ok
```
